**Ballistic deposition and void closure in a two-dimensional slot**

The program solves \(F=V+(1-s)KF\), where \(F\) is the arriving flux relative to an open surface, \(V\) the direct view of the source, \(K\) the matrix of view factors and \(s\) the sticking probability. It then moves the surface until its neck reaches a chosen width. It asserts agreement of the straight-slot views with geometry, of absorbed fractions with random particle tracing, and of the added solid area with the supplied area at full sticking. It also asserts that lower sticking gives more even initial wall growth and a smaller void, and that the void fractions differ by less than 0.05 between two element sizes. For a slot 50 nm wide and 100 nm deep, the gas fraction at a 2 nm neck falls from about 0.77 at \(s=1\) to about 0.09 at \(s=0.01\) in the limit of fine elements; the 4 nm elements used here give 0.763 and 0.075. The flat-film thickness and neck height printed for \(s=1\) are also limited by element size: fine elements give about 118 nm and 98 nm. A void remains at \(s=0.01\) when the neck is followed to 0.5 nm. At a depth-to-width ratio of 20, even \(s=0.01\) gives a bottom wall rate only 0.43 times the top rate.

## Numerical verification

```python
"""Ballistic deposition in a two-dimensional slot with cosine re-emission.

Result under test: lowering the sticking probability s from 1 to 0.01 in a
slot of depth/width 2 evens out wall growth and shrinks, but does not remove,
the void sealed by the film.  Balance: F = V + (1-s) K F.
F: arriving flux / open-surface flux; V: direct view of the source;
K: view factors between surface elements.  Solver lengths are in slot widths.
Growth speed divided by flat-field growth speed equals F.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

WIDTH_NM = 50.0
DEPTH = 2.0
FIELD_EDGE = 1.0
SEAL_GAP = 2.0 / WIDTH_NM
FILM_K = 4.0


def trench(depth, h):
    """Right half of the surface, from floor centre to the flat field."""
    def count(length):
        return 2 * max(1, round(length / (2 * h)))
    floor = [(x, -depth) for x in np.linspace(0, 0.5, count(0.5) + 1)]
    wall = [(0.5, y) for y in np.linspace(-depth, 0, count(depth) + 1)[1:]]
    top = [(x, 0.0) for x in np.linspace(0.5, FIELD_EDGE, count(0.5) + 1)[1:]]
    return np.array(floor + wall + top)


def view_factors(half):
    """Sort vertex directions, then find the nearest element in each interval."""
    n = len(half) - 1
    full = np.vstack((half[:0:-1] * [-1, 1], half))
    seg = np.diff(half, axis=0)
    length = np.hypot(seg[:, 0], seg[:, 1])
    tangent = seg / length[:, None]
    normal = np.column_stack((-tangent[:, 1], tangent[:, 0]))
    middle = (half[1:] + half[:-1]) / 2
    rel = full[None] - middle[:, None]
    a = (rel * tangent[:, None]).sum(-1)
    b = (rel * normal[:, None]).sum(-1)
    u = np.where(b > 1e-12, a / np.hypot(a, b), np.sign(a))
    ends = np.ones((n, 1))
    edges = np.sort(np.hstack((-ends, u, ends)), axis=1)
    weight = np.diff(edges, axis=1) / 2
    um = (edges[:, 1:] + edges[:, :-1]) / 2
    cm = np.sqrt(np.maximum(0, 1 - um**2))
    cross = um[:, :, None] * b[:, None] - cm[:, :, None] * a[:, None]
    area = a[:, :-1] * b[:, 1:] - b[:, :-1] * a[:, 1:]
    good = np.abs(area) > 1e-14
    reciprocal = np.where(good, 1 / np.where(good, area, 1), 0)
    c0, c1 = cross[:, :, :-1], cross[:, :, 1:]
    inverse_distance = np.where(c0 * c1 < 0,
                                (c1 - c0) * reciprocal[:, None], 0)
    nearest = inverse_distance.argmax(-1)
    best = np.take_along_axis(inverse_distance, nearest[:, :, None], 2)[:, :, 0]
    hit = best > 0
    folded = np.where(nearest < n, n - 1 - nearest, nearest - n)
    index = np.arange(n)[:, None] * n + folded
    kernel = np.bincount(index.ravel(), (weight * hit).ravel(),
                         minlength=n * n).reshape(n, n)
    sky = (weight * ~hit).sum(1)
    return kernel, sky, length, tangent, normal, middle


def solve_flux(kernel, sky, s):
    return np.linalg.solve(np.eye(len(sky)) - (1 - s) * kernel, sky)


def remesh(points, h):
    """Split long elements and remove the least important short-edge vertex."""
    p = [q.copy() for q in points]

    def triangle(k):
        v, w = p[k] - p[k - 1], p[k + 1] - p[k]
        return abs(v[0] * w[1] - v[1] * w[0])
    k = 0
    while k < len(p) - 1:
        size = h * (1 + max(p[k][1], 0))
        distance = np.hypot(*(p[k + 1] - p[k]))
        if distance > 1.6 * size:
            p.insert(k + 1, (p[k] + p[k + 1]) / 2)
            k += 2
        elif distance < 0.4 * size and len(p) > 4:
            choices = [c for c in (k, k + 1) if 0 < c < len(p) - 1]
            del p[min(choices, key=triangle)]
            k = max(k - 1, 0)
        else:
            k += 1
    return np.array(p)


def find_neck(p):
    candidates = np.flatnonzero(p[:, 1] > -DEPTH / 2)
    return candidates[np.argmin(p[candidates, 0])]


def evolve(s, h, gap):
    """Grow the film until the full neck width reaches gap."""
    p = trench(DEPTH, h)
    thickness = 0.0
    for _ in range(700):
        neck = find_neck(p)
        if 2 * p[neck, 0] <= gap:
            return p, neck, thickness
        kernel, sky, length, tangent, normal, _ = view_factors(p)
        flux = solve_flux(kernel, sky, s)
        n1, n2 = normal[:-1], normal[1:]
        v1, v2 = flux[:-1], flux[1:]
        total = n1 + n2
        norm = np.maximum(np.hypot(total[:, 0], total[:, 1]), 1e-6)
        speed = ((v1 + v2) / 2 / norm)[:, None] * total
        turn = (tangent[:-1, 0] * tangent[1:, 1]
                - tangent[:-1, 1] * tangent[1:, 0])
        cosine = (n1 * n2).sum(1)
        sharp = turn > 0.7
        corner = ((v1 - v2 * cosine)[:, None] * n1
                  + (v2 - v1 * cosine)[:, None] * n2)
        speed[sharp] = corner[sharp] / turn[sharp, None]**2
        first = [0, flux[0] / max(normal[0, 1], 0.3)]
        velocity = np.vstack((first, speed, [0, flux[-1]]))
        dt = min(0.1, 0.25 * np.min(length / np.maximum(flux, 1e-9)))
        inward = (velocity[:, 0] < -1e-12) & (p[:, 0] > 0)
        if inward.any():
            dt = min(dt, 0.3 * np.min(p[inward, 0] / -velocity[inward, 0]))
        p = remesh(p + dt * velocity, h)
        thickness += dt
    raise RuntimeError("neck did not reach the sealing gap")


def gas_width(p, neck):
    """Gas width at 400 levels below the line tops and below the neck."""
    levels = (-DEPTH + (np.arange(400) + 0.5) * DEPTH / 400)[:, None]
    q = p[:neck + 1]
    x0, x1, y0, y1 = q[:-1, 0], q[1:, 0], q[:-1, 1], q[1:, 1]
    up = (y0 <= levels) & (levels < y1)
    down = (y1 <= levels) & (levels < y0)
    dy = np.where(y1 == y0, 1, y1 - y0)
    x = x0 + (levels - y0) / dy * (x1 - x0)
    return np.maximum(0, 2 * ((up.astype(int) - down) * x).sum(1))


def trace_particles(s, number):
    """Absorbed fractions on floor, lower walls and upper walls."""
    rng = np.random.default_rng(4)
    x, y = rng.random(number), np.zeros(number)
    dx = rng.uniform(-1, 1, number)
    dy = -np.sqrt(1 - dx**2)
    tally = np.zeros(3)
    while len(x):
        tx = (np.where(dx > 0, 1.0, 0.0) - x) / dx
        ty = (np.where(dy > 0, 0.0, -DEPTH) - y) / dy
        wall = tx < ty
        x = np.where(wall, np.where(dx > 0, 1.0, 0.0), x + ty * dx)
        y = np.where(wall, y + tx * dy, np.where(dy > 0, 0.0, -DEPTH))
        inside = wall | (dy < 0)
        stick = inside & (rng.random(len(x)) < s)
        tally += [np.sum(stick & ~wall),
                  np.sum(stick & wall & (y < -DEPTH / 2)),
                  np.sum(stick & wall & (y >= -DEPTH / 2))]
        keep = inside & ~stick
        x, y, wall = x[keep], y[keep], wall[keep]
        u = rng.uniform(-1, 1, len(x))
        c = np.sqrt(1 - u**2)
        dx = np.where(wall, np.where(x < 0.5, c, -c), u)
        dy = np.where(wall, u, c)
    return tally / number


# Straight slot: direct view against geometry, full solution against particles.
H = 0.08
kernel, sky, length, tangent, normal, middle = view_factors(trench(DEPTH, H))
wall = np.abs(tangent[:, 0]) < 1e-9
floor = (~wall) & (middle[:, 1] < -DEPTH / 2)
y = -middle[wall, 1]
assert np.allclose(sky[wall], 0.5 * (1 - y / np.hypot(y, 1)), atol=1e-9)
floor_view = np.sum(sky[floor] * length[floor]) / 0.5
floor_exact = np.hypot(DEPTH, 1) - DEPTH
assert abs(floor_view - floor_exact) < 2e-3

flux_test = solve_flux(kernel, sky, 0.1)
zones = [floor, wall & (middle[:, 1] < -1), wall & (middle[:, 1] >= -1)]
absorbed = np.array([0.2 * np.sum((flux_test * length)[z]) for z in zones])
traced = trace_particles(0.1, 200000)
# Sampling error is below 0.001; the rest allows for finite elements.
assert np.max(np.abs(absorbed - traced)) < 0.004

print(f"slot width {WIDTH_NM:.0f} nm, depth {DEPTH*WIDTH_NM:.0f} nm")
print(f"sealing gap {SEAL_GAP*WIDTH_NM:.1f} nm, film permittivity {FILM_K:.1f}")
print(f"target element length {H*WIDTH_NM:.1f} nm, initial half-surface elements {len(sky)}")
print(f"mean floor view: solver {floor_view:.5f}, geometry {floor_exact:.5f}")
for label, value, sample in zip(("floor", "lower walls", "upper walls"),
                                absorbed, traced):
    print(f"s=0.1 absorbed, {label}: solver {value:.4f}, particles {sample:.4f}")

voids, ratios, shapes = {}, {}, {}
for s in (1.0, 0.1, 0.01):
    flux = solve_flux(kernel, sky, s)
    wall_flux = flux[wall]
    ratios[s] = wall_flux[0] / wall_flux[-1]
    frozen = np.mean(1 - wall_flux / wall_flux[-1])
    p, neck, thickness = evolve(s, H, SEAL_GAP)
    width = gas_width(p, neck)
    voids[s] = width.mean()
    shapes[s] = (p, thickness)
    effective_k = np.mean(1 / ((1 - width) / FILM_K + width))
    print(f"s={s:g}: initial wall rate, top {wall_flux[-1]:.4f}, "
          f"bottom {wall_flux[0]:.4f}, ratio {ratios[s]:.4f}")
    print(f"s={s:g}: gas fraction {voids[s]:.3f}, frozen-rate wall estimate {frozen:.3f}")
    print(f"s={s:g}: flat film at sealing {thickness*WIDTH_NM:.1f} nm, "
          f"neck height {p[neck,1]*WIDTH_NM:.1f} nm")
    print(f"s={s:g}: widest gas {width.max()*WIDTH_NM:.1f} nm, "
          f"strip permittivity {effective_k:.2f}")

assert ratios[1.0] < ratios[0.1] < ratios[0.01] and ratios[0.01] > 0.9
assert voids[1.0] > voids[0.1] > voids[0.01]
assert voids[0.01] < 0.5 * voids[1.0]

# With full sticking, every particle entering from above adds solid area.
p, thickness = shapes[1.0]
start = trench(DEPTH, H)


def signed_area(q):
    return np.sum((q[1:, 1] + q[:-1, 1]) * np.diff(q[:, 0])) / 2


area_ratio = (signed_area(p) - signed_area(start)) / (FIELD_EDGE * thickness)
# First-order surface motion and element merging limit this balance.
assert abs(area_ratio - 1) < 0.05
print(f"s=1 added solid area / supplied area {area_ratio:.4f}")

for s in (1.0, 0.01):
    coarse, neck, _ = evolve(s, 0.12, SEAL_GAP)
    coarse_void = gas_width(coarse, neck).mean()
    assert abs(coarse_void - voids[s]) < 0.05
    print(f"s={s:g}: gas fraction with 6 nm elements {coarse_void:.3f}")

small_gap = 0.5 / WIDTH_NM
late, neck, _ = evolve(0.01, H, small_gap)
late_width = gas_width(late, neck)
assert late_width.mean() > 0.02 and late_width.max() > 2 * small_gap
print(f"s=0.01 followed to {small_gap*WIDTH_NM:.1f} nm neck: "
      f"gas fraction {late_width.mean():.3f}, widest {late_width.max()*WIDTH_NM:.1f} nm")

# A tenfold narrower slot of equal depth has depth/width 20.
kernel20, sky20, _, tangent20, _, _ = view_factors(trench(20.0, 0.25))
flux20 = solve_flux(kernel20, sky20, 0.01)[np.abs(tangent20[:, 0]) < 1e-9]
ratio20 = flux20[0] / flux20[-1]
assert ratio20 < 0.6 < ratios[0.01]
print(f"s=0.01, depth/width 20: bottom/top wall rate {ratio20:.4f}")

# Sizes of neglected effects for this slot.
temperature, pressure = 670.0, const.torr
diameter, mass = 0.4e-9, 60 * const.atomic_mass
free_path = const.k * temperature / (np.sqrt(2) * np.pi * diameter**2 * pressure)
mean_speed = np.sqrt(8 * const.k * temperature / (np.pi * mass))
flight_time = 100 * DEPTH * WIDTH_NM * 1e-9 / mean_speed
growth_time = 1.0
print(f"gas: {temperature:.0f} K, {pressure/const.torr:.0f} Torr, "
      f"diameter {diameter*1e9:.1f} nm, mass {mass/const.atomic_mass:.0f} u")
print(f"mean free path {free_path*1e6:.1f} um, path/slot width "
      f"{free_path/(WIDTH_NM*1e-9):.0f}")
print(f"100 slot-depth flights {flight_time:.2e} s; "
      f"1 nm growth at 1 nm/s {growth_time:.1f} s")
for power in (1, 10):
    sideways = quad(lambda t: np.sin(t) * np.cos(t)**(power - 1), 0, np.pi/2)[0]
    downward = quad(lambda t: np.cos(t)**power, -np.pi/2, np.pi/2)[0]
    print(f"source cosine power {power}: lip/flat direct rate {sideways/downward:.3f}")
diffusion_nm = 5.0
depth_at = 0.5
step = 0.01
direct = [0.5 * (1 - q / np.hypot(q, 1))
          for q in (depth_at - step, depth_at, depth_at + step)]
curvature = (direct[0] - 2 * direct[1] + direct[2]) / step**2
correction = (diffusion_nm / WIDTH_NM)**2 * curvature / direct[1]
print(f"surface diffusion length {diffusion_nm:.0f} nm: relative rate change "
      f"{correction:.4f} at {depth_at*WIDTH_NM:.0f} nm depth, s=1")
print("tests ok")
```

Printed output:

```
slot width 50 nm, depth 100 nm
sealing gap 2.0 nm, film permittivity 4.0
target element length 4.0 nm, initial half-surface elements 36
mean floor view: solver 0.23611, geometry 0.23607
s=0.1 absorbed, floor: solver 0.0692, particles 0.0692
s=0.1 absorbed, lower walls: solver 0.1291, particles 0.1294
s=0.1 absorbed, upper walls: solver 0.1491, particles 0.1488
s=1: initial wall rate, top 0.4792, bottom 0.0547, ratio 0.1141
s=1: gas fraction 0.763, frozen-rate wall estimate 0.602
s=1: flat film at sealing 93.9 nm, neck height 68.8 nm
s=1: widest gas 46.8 nm, strip permittivity 1.37
s=0.1: initial wall rate, top 0.8217, bottom 0.6271, ratio 0.7632
s=0.1: gas fraction 0.322, frozen-rate wall estimate 0.153
s=0.1: flat film at sealing 34.4 nm, neck height 13.2 nm
s=0.1: widest gas 22.8 nm, strip permittivity 2.21
s=0.01: initial wall rate, top 0.9755, bottom 0.9476, ratio 0.9714
s=0.01: gas fraction 0.075, frozen-rate wall estimate 0.018
s=0.01: flat film at sealing 26.0 nm, neck height -2.9 nm
s=0.01: widest gas 6.2 nm, strip permittivity 3.32
s=1 added solid area / supplied area 0.9977
s=1: gas fraction with 6 nm elements 0.763
s=0.01: gas fraction with 6 nm elements 0.069
s=0.01 followed to 0.5 nm neck: gas fraction 0.068, widest 5.8 nm
s=0.01, depth/width 20: bottom/top wall rate 0.4288
gas: 670 K, 1 Torr, diameter 0.4 nm, mass 60 u
mean free path 97.6 um, path/slot width 1952
100 slot-depth flights 2.06e-08 s; 1 nm growth at 1 nm/s 1.0 s
source cosine power 1: lip/flat direct rate 0.500
source cosine power 10: lip/flat direct rate 0.129
surface diffusion length 5 nm: relative rate change 0.0155 at 25 nm depth, s=1
tests ok
```
